# Why the Harmonic Hop Rate Has the Barrier as Its Activation Energy: verification in Python

```python
# RESULT UNDER TEST
# Classical harmonic transition-state theory has apparent activation energy
#   E_a = -d ln(k)/d(beta) = V0   (beta = 1/kT, V0 = potential barrier),
# because E_a = <energy of flux-weighted crossings> - <energy of reactants>,
# and the normal kinetic energy of crossings averages kT, not kT/2.
# Symbols: k = hop rate, m = mass, a = hop length, omega = angular frequency,
# omega_b = size of the imaginary saddle frequency, gamma = friction rate.
# Working units: eV, nm, ps, K; mass in eV ps^2/nm^2.
# The example is a three-mode model of an oxygen ion hopping into a vacancy,
# with round parameters in the rough regime of HfO2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expit

rng = np.random.default_rng(12345)
kB = const.k / const.e
hbar = const.hbar / const.e * 1e12
V0, a, T0 = 0.70, 0.26, 1000.0
mass_u = 16.0
m = mass_u * const.atomic_mass * 1e6 / const.e
beta0 = 1 / (kB * T0)
kT = kB * T0


def apparent_energy(log_rate, beta):
    h = 1e-3 * beta
    return -(log_rate(beta + h) - log_rate(beta - h)) / (2 * h)


# ---------- Trajectories: which energies do real crossings carry? ----------
# Dimensionless: m = 1, kT = 1, spacing = 1, V = 3 sin^2(pi x).
def log_rate_1d(beta, barrier=3.0):
    x = np.arange(2000) / 2000 - 0.5
    well = np.mean(np.exp(-beta * barrier * np.sin(np.pi * x)**2))
    return -0.5 * np.log(2 * np.pi * beta) - beta * barrier - np.log(well)


n_particles, dt, n_steps = 1_000_000, 0.01, 40
grid = np.linspace(-0.5, 0.5, 4001)
density = np.exp(-3 * np.sin(np.pi * grid)**2)
cumulative = np.concatenate(
    ([0.0], np.cumsum(0.5 * (density[1:] + density[:-1]))))
x = np.interp(rng.random(n_particles), cumulative / cumulative[-1], grid)
v = rng.standard_normal(n_particles)
energy = 0.5 * v**2 + 3 * np.sin(np.pi * x)**2
cell = np.floor(x + 0.5)
crossings, crossing_energy = 0, 0.0
force = -3 * np.pi * np.sin(2 * np.pi * x)
for _ in range(n_steps):
    v += 0.5 * dt * force
    x += dt * v
    force = -3 * np.pi * np.sin(2 * np.pi * x)
    v += 0.5 * dt * force
    new_cell = np.floor(x + 0.5)
    crossed = new_cell != cell
    crossings += np.count_nonzero(crossed)
    crossing_energy += energy[crossed].sum()
    cell = new_cell
mean_crossing = crossing_energy / crossings
sim_rate = crossings / (2 * n_particles * n_steps * dt)
near_top = np.abs(x - np.floor(x) - 0.5) < 0.02
snapshot_kinetic = np.mean(0.5 * v[near_top]**2)
sim_tolman = mean_crossing - energy.mean()
sim_slope = apparent_energy(log_rate_1d, 1.0)
# Tolerances cover the sampling noise of some 10^4 events.
assert abs(mean_crossing - 3 - 1) < 0.03
assert abs(snapshot_kinetic - 0.5) < 0.05
assert abs(sim_rate / np.exp(log_rate_1d(1.0)) - 1) < 0.03
assert abs(sim_tolman - sim_slope) < 0.03

# ---------- Three-mode harmonic model of the example ----------
omega_path = np.pi / a * np.sqrt(2 * V0 / m)
omega_b = omega_path
well_transverse = 2 * np.pi * np.array([10.0, 12.0])
saddle_transverse = 2 * np.pi * np.array([13.0, 9.0])
omega_well = np.array([omega_path, *well_transverse])


def path_potential(s):
    return V0 * np.sin(np.pi * s / a)**2


for position, sign in ((0.0, 1), (a / 2, -1)):
    d = 1e-4
    curvature = (path_potential(position + d) - 2 * path_potential(position)
                 + path_potential(position - d)) / d**2
    assert abs(curvature / (sign * m * omega_path**2) - 1) < 1e-4

q = np.linspace(-0.3, 0.3, 6001)


def spring(omega, beta):
    e = 0.5 * m * omega**2 * q**2
    w = np.exp(-beta * e)
    return w.sum() * (q[1] - q[0]), (e * w).sum() / w.sum()


def velocity_moment(power, beta):
    return quad(lambda u: u**power * np.exp(-0.5 * beta * m * u * u),
                0, 12, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def rate_from_flux(beta):
    one_way_speed = velocity_moment(1, beta) / (2 * velocity_moment(0, beta))
    surface = np.prod([spring(w, beta)[0] for w in saddle_transverse])
    well = np.prod([spring(w, beta)[0] for w in omega_well])
    return one_way_speed * np.exp(-beta * V0) * surface / well


prefactor = np.prod(omega_well) / np.prod(saddle_transverse) / (2 * np.pi)
for T in (800.0, 1000.0, 1200.0):
    b = 1 / (kB * T)
    assert abs(rate_from_flux(b) / (prefactor * np.exp(-b * V0)) - 1) < 1e-7

kin_mode = 0.5 * m * velocity_moment(2, beta0) / velocity_moment(0, beta0)
kin_flux = 0.5 * m * velocity_moment(3, beta0) / velocity_moment(1, beta0)
pot_well = sum(spring(w, beta0)[1] for w in omega_well)
pot_surface = sum(spring(w, beta0)[1] for w in saddle_transverse)
E_reactant = 3 * kin_mode + pot_well
E_crossing = V0 + pot_surface + 2 * kin_mode + kin_flux
E_snapshot = V0 + pot_surface + 3 * kin_mode
Ea_slope = apparent_energy(lambda b: np.log(rate_from_flux(b)), beta0)
eyring = apparent_energy(lambda b: np.log(rate_from_flux(b) * b), beta0)
assert abs(kin_flux - kT) < 1e-8 and abs(kin_mode - kT / 2) < 1e-8
assert abs(E_crossing - E_reactant - V0) < 1e-7
assert abs(Ea_slope - V0) < 1e-6
assert abs(E_snapshot - E_reactant - (V0 - kT / 2)) < 1e-7
assert abs(eyring - (V0 - kT)) < 1e-6
b1, b2 = 1 / (kB * 900), 1 / (kB * 1100)
two_point = np.log(rate_from_flux(b2) / rate_from_flux(b1)) / (b1 - b2)
assert abs(two_point - V0) < 1e-6

# Diffusivity k a^2 from the spreading of a hopping probability.
k0 = rate_from_flux(beta0)
sites = np.arange(-30, 31)
W = k0 * (np.eye(61, k=1) + np.eye(61, k=-1) - 2 * np.eye(61))
time = 2 / k0
probability = expm(W * time)[:, 30]
D_spread = np.sum(probability * (a * sites)**2) / (2 * time)
assert abs(D_spread / (k0 * a**2) - 1) < 1e-8

# ---------- Coupled modes, unequal masses, tilted dividing plane ----------
masses = np.array([1.0, 3.0])
A = np.array([[2.0, 0.6], [0.6, 5.0]])
B = np.array([[-1.0, 0.5], [0.5, 6.0]])
root_mass = np.sqrt(masses)
lam_well = np.linalg.eigvalsh(A / np.outer(root_mass, root_mass))
lam_saddle, modes = np.linalg.eigh(B / np.outer(root_mass, root_mass))
g = np.linspace(-5, 5, 801)
X, Y = np.meshgrid(g, g)
well_energy = 0.5 * (A[0, 0] * X**2 + 2 * A[0, 1] * X * Y + A[1, 1] * Y**2)
line = np.linspace(-8, 8, 8001)


def coupled_rate(beta, angle):
    normal = np.cos(angle) * modes[:, 0] + np.sin(angle) * modes[:, 1]
    c = root_mass * normal
    size = np.linalg.norm(c)
    tangent = np.array([-c[1], c[0]]) / size
    bend = tangent @ B @ tangent
    surface = np.exp(-0.5 * beta * bend * line**2).sum() * (line[1] - line[0])
    sd = np.sqrt(np.sum(c**2 / masses) / beta)
    flux = quad(lambda u: u * np.exp(-0.5 * (u / sd)**2)
                / (sd * np.sqrt(2 * np.pi)), 0, 12 * sd)[0]
    Z = np.exp(-beta * well_energy).sum() * (g[1] - g[0])**2
    return flux * surface / size * np.exp(-beta) / Z


frequency_rate = (np.sqrt(np.prod(lam_well) / lam_saddle[1])
                  / (2 * np.pi) * np.exp(-5.0))
assert abs(coupled_rate(5.0, 0.0) / frequency_rate - 1) < 1e-7
tilt = 0.35
tilt_ratio = coupled_rate(5.0, tilt) / coupled_rate(5.0, 0.0)
tilt_formula = np.sqrt(lam_saddle[1] / (lam_saddle[1] * np.cos(tilt)**2
                                       + lam_saddle[0] * np.sin(tilt)**2))
assert tilt_ratio > 1 and abs(tilt_ratio / tilt_formula - 1) < 1e-7
tilt_slope = apparent_energy(lambda b: np.log(coupled_rate(b, tilt)), 5.0)
assert abs(tilt_slope - 1) < 1e-5

# ---------- Anharmonic well: Tolman holds, equality with V0 fails ----------
# The well follows sin^2 on both sides, so it also softens towards a second
# barrier behind the ion. An occupied site there would change the shift.
stiff_well = m * well_transverse**2
stiff_saddle = m * saddle_transverse**2
r = stiff_saddle / stiff_well - 1


def anharmonic(beta):
    s = (np.arange(4000) / 4000 - 0.5) * a
    u = path_potential(s)
    stiffness = np.prod([kw * (1 + ri * u / V0)
                         for kw, ri in zip(stiff_well, r)], axis=0)
    w = np.exp(-beta * u) / np.sqrt(stiffness)
    log_k = (-0.5 * np.log(2 * np.pi * m * beta) - beta * V0
             - 0.5 * np.log(np.prod(stiff_saddle)) - np.log(w.mean() * a))
    return log_k, np.sum(w * u) / np.sum(w)


Ea_anh = apparent_energy(lambda b: anharmonic(b)[0], beta0)
path_mean = anharmonic(beta0)[1]
# Crossings: V0 + 3kT. Reactants: 3kT/2 kinetic + kT transverse + path.
assert abs(Ea_anh - (V0 + 3 * kT - 2.5 * kT - path_mean)) < 1e-6
c_anh = (1 - r.sum()) / 4
cold = 0.005 * V0
cold_shift = apparent_energy(lambda b: anharmonic(b)[0], 1 / cold) - V0
# The next order in kT/V0 is a few per cent here.
assert abs(cold_shift / (-c_anh * cold**2 / V0) - 1) < 0.05

# ---------- Quantum vibrations and parabolic-barrier tunnelling ----------
def log_quantum_factor(beta):
    uw = beta * hbar * omega_well / 2
    us = beta * hbar * saddle_transverse / 2
    ub = beta * hbar * omega_b / 2
    return (np.log(np.sinh(uw) / uw).sum() - np.log(np.sinh(us) / us).sum()
            + np.log(ub / np.sin(ub)))


for w in np.concatenate((omega_well, saddle_transverse)):
    u = beta0 * hbar * w
    levels = np.exp(-u * (np.arange(2000) + 0.5)).sum()
    assert abs(levels * 2 * np.sinh(u / 2) - 1) < 1e-10
beta_room = 1 / (kB * 300)
u = beta_room * hbar * omega_b
tunnel = (quad(lambda y: np.exp(-y) * expit(2 * np.pi * y / u), -40, 0,
               points=[-5, -1], limit=200)[0]
          + quad(lambda y: np.exp(-y) * expit(2 * np.pi * y / u), 0, 60,
                 points=[1, 5], limit=200)[0])
assert abs(tunnel / ((u / 2) / np.sin(u / 2)) - 1) < 1e-6
quantum_hot = apparent_energy(log_quantum_factor, beta0)
quantum_room = apparent_energy(log_quantum_factor, beta_room)
square_sum = (np.sum(omega_well**2) - np.sum(saddle_transverse**2)
              + omega_b**2)
quantum_leading = -beta0 * hbar**2 * square_sum / 12
assert abs(quantum_hot / quantum_leading - 1) < 0.03

# ---------- Recrossing by friction at a parabolic saddle ----------
# The formula assumes a well in equilibrium up to the barrier top. Friction of
# 5 1/ps is too weak for that in the example, so kappa0 and its shift are
# values of the saddle formula only, not of the full path potential.
def friction_factor(gamma, omega):
    ratio = gamma / (2 * omega)
    return np.sqrt(1 + ratio**2) - ratio


# Dimensionless stochastic trajectories: omega_b = m = kT = gamma = 1.
n_paths, step = 150_000, 0.05
y = np.zeros(n_paths)
speed = np.sqrt(-2 * np.log1p(-rng.random(n_paths)))
damp = np.exp(-step)
for _ in range(200):
    speed += 0.5 * step * y
    y += 0.5 * step * speed
    speed = damp * speed + np.sqrt(1 - damp**2) * rng.standard_normal(n_paths)
    y += 0.5 * step * speed
    speed += 0.5 * step * y
kappa_sim = 2 * np.mean(y > 0) - 1
assert abs(kappa_sim - friction_factor(1.0, 1.0)) < 0.015
gamma0 = 5.0
kappa0 = friction_factor(gamma0, omega_b)
friction_shift = apparent_energy(
    lambda b: np.log(friction_factor(gamma0 * beta0 / b, omega_b)), beta0)
ratio0 = gamma0 / (2 * omega_b)
assert abs(friction_shift + kT * ratio0 / np.sqrt(1 + ratio0**2)) < 1e-6

# ---------- Barrier lowered by thermal expansion ----------
expansion, strain_slope = 6e-6, -5.0


def log_rate_expanding(beta):
    T = 1 / (kB * beta)
    barrier = V0 + strain_slope * expansion * (T - T0)
    return np.log(prefactor) - beta * barrier


expansion_shift = apparent_energy(log_rate_expanding, beta0) - V0
assert abs(expansion_shift + T0 * strain_slope * expansion) < 1e-6

# ---------- Printed numbers ----------
print(f"Input barrier V0: {V0:.2f} eV")
print(f"Input hop length: {a:.2f} nm")
print(f"Input ion mass: {mass_u:.1f} u")
print(f"Input temperature: {T0:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Path frequency in well: {omega_path/(2*np.pi):.3f} THz")
print(f"Saddle frequency size: {omega_b/(2*np.pi):.3f} THz")
print("Transverse well frequencies: "
      + ", ".join(f"{w/(2*np.pi):.1f}" for w in well_transverse) + " THz")
print("Transverse saddle frequencies: "
      + ", ".join(f"{w/(2*np.pi):.1f}" for w in saddle_transverse) + " THz")
print(f"Rate prefactor: {prefactor:.3f} THz")
print(f"Reactant kinetic energy: {3*kin_mode:.5f} eV")
print(f"Reactant potential energy: {pot_well:.5f} eV")
print(f"Reactant total energy: {E_reactant:.5f} eV")
print(f"Crossing transverse potential: {pot_surface:.5f} eV")
print(f"Crossing transverse kinetic: {2*kin_mode:.5f} eV")
print(f"Crossing normal kinetic, flux: {kin_flux:.5f} eV")
print(f"Saddle normal kinetic, snapshot: {kin_mode:.5f} eV")
print(f"Crossing total energy: {E_crossing:.5f} eV")
print(f"Tolman difference, flux: {E_crossing-E_reactant:.5f} eV")
print(f"Difference, snapshot: {E_snapshot-E_reactant:.5f} eV")
print(f"Slope of ln k: {Ea_slope:.5f} eV")
print(f"Two-point slope, 900 and 1100 K: {two_point:.5f} eV")
print(f"Slope of ln(k/T): {eyring:.5f} eV")
for T in (800.0, 1000.0, 1200.0):
    rate = rate_from_flux(1 / (kB * T))
    print(f"{T:.0f} K: hop rate {rate*1e12:.3e} 1/s, "
          f"D {rate*a**2*1e-2:.3e} cm2/s")
print(f"Trajectory test barrier: {3.0:.1f} kT")
print(f"Trajectory crossings counted: {crossings:d}")
print(f"Trajectory crossing kinetic: {mean_crossing-3:.3f} kT")
print(f"Trajectory snapshot kinetic: {snapshot_kinetic:.3f} kT")
print(f"Trajectory Tolman difference: {sim_tolman:.3f} kT")
print(f"Slope for same potential: {sim_slope:.3f} kT")
print(f"Tilted plane, angle: {tilt:.2f} rad")
print(f"Tilted plane, rate ratio: {tilt_ratio:.4f} (no unit)")
print(f"Tilted plane, slope/barrier: {tilt_slope:.5f} (no unit)")
print(f"Anharmonic coefficient c: {c_anh:.4f} (no unit)")
print(f"Anharmonic mean path potential: {path_mean:.5f} eV")
print(f"Harmonic mean path potential: {kT/2:.5f} eV")
print(f"Anharmonic shift of E_a: {1e3*(Ea_anh-V0):.3f} meV")
print(f"Leading anharmonic estimate: {-1e3*c_anh*kT**2/V0:.3f} meV")
print(f"Quantum shift at 1000 K: {1e3*quantum_hot:.3f} meV")
print(f"Leading quantum estimate, 1000 K: {1e3*quantum_leading:.3f} meV")
print(f"Quantum shift at 300 K: {1e3*quantum_room:.3f} meV")
print(f"Tunnelling factor at 300 K: {tunnel:.4f} (no unit)")
print(f"Assumed friction at 1000 K: {gamma0:.1f} 1/ps")
print(f"Saddle-formula friction factor: {kappa0:.4f} (no unit)")
print(f"Saddle-formula shift, gamma prop. to T: {1e3*friction_shift:.3f} meV")
print(f"Assumed linear expansion: {expansion:.1e} 1/K")
print(f"Assumed barrier strain slope: {strain_slope:.1f} eV")
print(f"Expansion: E_a minus V(1000 K): {1e3*expansion_shift:.3f} meV")
print("all tests passed")
```

Printed output:

```
Input barrier V0: 0.70 eV
Input hop length: 0.26 nm
Input ion mass: 16.0 u
Input temperature: 1000 K
Thermal energy kT: 0.08617 eV
Path frequency in well: 5.588 THz
Saddle frequency size: 5.588 THz
Transverse well frequencies: 10.0, 12.0 THz
Transverse saddle frequencies: 13.0, 9.0 THz
Rate prefactor: 5.731 THz
Reactant kinetic energy: 0.12926 eV
Reactant potential energy: 0.12926 eV
Reactant total energy: 0.25852 eV
Crossing transverse potential: 0.08617 eV
Crossing transverse kinetic: 0.08617 eV
Crossing normal kinetic, flux: 0.08617 eV
Saddle normal kinetic, snapshot: 0.04309 eV
Crossing total energy: 0.95852 eV
Tolman difference, flux: 0.70000 eV
Difference, snapshot: 0.65691 eV
Slope of ln k: 0.70000 eV
Two-point slope, 900 and 1100 K: 0.70000 eV
Slope of ln(k/T): 0.61383 eV
800 K: hop rate 2.231e+08 1/s, D 1.508e-07 cm2/s
1000 K: hop rate 1.700e+09 1/s, D 1.149e-06 cm2/s
1200 K: hop rate 6.582e+09 1/s, D 4.449e-06 cm2/s
Trajectory test barrier: 3.0 kT
Trajectory crossings counted: 43225
Trajectory crossing kinetic: 0.996 kT
Trajectory snapshot kinetic: 0.487 kT
Trajectory Tolman difference: 2.890 kT
Slope for same potential: 2.894 kT
Tilted plane, angle: 0.35 rad
Tilted plane, rate ratio: 1.1024 (no unit)
Tilted plane, slope/barrier: 1.00000 (no unit)
Anharmonic coefficient c: 0.1869 (no unit)
Anharmonic mean path potential: 0.04655 eV
Harmonic mean path potential: 0.04309 eV
Anharmonic shift of E_a: -3.465 meV
Leading anharmonic estimate: -1.982 meV
Quantum shift at 1000 K: -0.936 meV
Leading quantum estimate, 1000 K: -0.934 meV
Quantum shift at 300 K: -3.199 meV
Tunnelling factor at 300 K: 1.0341 (no unit)
Assumed friction at 1000 K: 5.0 1/ps
Saddle-formula friction factor: 0.9313 (no unit)
Saddle-formula shift, gamma prop. to T: -6.121 meV
Assumed linear expansion: 6.0e-06 1/K
Assumed barrier strain slope: -5.0 eV
Expansion: E_a minus V(1000 K): 30.000 meV
all tests passed
```
